# Attraction of two Drude half-spaces from coupled surface-plasmon zero-point energy: a program that tests the result

```python
"""
Result under test: two lossless Drude half-spaces, eps = 1 - wp^2/w^2, across a
vacuum gap L attract, through the zero-point energy of their coupled nonretarded
surface plasmons, with the pressure
    P = -alpha * hbar*wp / (2*sqrt(2)*pi*L^3),   alpha = -(J_plus + J_minus),
    J_pm = integral_0^inf x*(sqrt(1 +- exp(-x)) - 1) dx.
Symbols: wp plasma frequency, ws = wp/sqrt(2), k wavevector along the surface.
Units inside: energies hbar*w in eV, lengths in nm, pressure in eV/nm^3.
Negative pressure means attraction.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import spence

HBAR_C = sc.hbar * sc.c / sc.e * 1e9            # eV nm
KPA = sc.e * 1e27 / 1e3                         # kPa per eV/nm^3
NO_RETARDATION = HBAR_C * 1e6                   # light made very fast

# ---- example parameters (rough typical values, copper-like lines) ----
wp = 9.0              # eV
gap = 10.0            # nm
width = 20.0          # nm, line width
height = 40.0         # nm, line height
voltage = 0.7         # V
temperature = 380.0   # K
damping = 0.1         # eV
bound_chi = 5.0       # static susceptibility of bound electrons
bound_energy = 5.0    # eV, their oscillator energy
young = 120e9         # Pa
ws = wp / np.sqrt(2)
kT = sc.k * temperature / sc.e


# ---- surface modes from the weak form of div(eps grad phi) = 0 ----
def finite_element_modes(k_gap, step=0.025, metal_cells=400):
    """k = 1; eigenvalue = (w/wp)^2 = metal field energy / total field energy."""
    gap_cells = int(round(k_gap / step))
    cells = 2 * metal_cells + gap_cells
    local = (np.array([[1, -1], [-1, 1]]) / step
             + step / 6 * np.array([[2, 1], [1, 2]]))
    total = np.zeros((cells + 1, cells + 1))
    metal = np.zeros_like(total)
    for c in range(cells):
        total[c:c + 2, c:c + 2] += local
        if c < metal_cells or c >= metal_cells + gap_cells:
            metal[c:c + 2, c:c + 2] += local
    values, vectors = eigh(metal[1:-1, 1:-1], total[1:-1, 1:-1])
    surface = np.where((values > 1e-7) & (values < 1 - 1e-7))[0]
    left, right = metal_cells - 1, metal_cells + gap_cells - 1
    parity = np.sign(vectors[left, surface] * vectors[right, surface])
    return values[surface], parity, int(np.sum(values >= 1 - 1e-7))


bulk_counts = []
for k_gap in (0.8, 1.5):
    found, parity, bulk = finite_element_modes(k_gap)
    expected = np.array([1 - np.exp(-k_gap), 1 + np.exp(-k_gap)]) / 2
    assert len(found) == 2
    assert np.allclose(found, expected, atol=2e-4)   # mesh error ~ step^2
    assert parity[0] < 0 < parity[1]                 # low mode: odd potential
    bulk_counts.append(bulk)
    if k_gap == 0.8:
        fem_low, fem_high = np.sqrt(found)
        law_low, law_high = np.sqrt(expected)
assert bulk_counts[0] == bulk_counts[1]


# ---- the number alpha: quadrature, series, closed form ----
def J_quadrature(sign):
    def f(x):
        root = np.sqrt(1 + np.exp(-x)) if sign > 0 else np.sqrt(-np.expm1(-x))
        return x * (root - 1)
    return quad(f, 0, 1, epsabs=1e-12)[0] + quad(f, 1, 50, epsabs=1e-12)[0]


def J_closed(z):
    u = np.sqrt(1 + z)
    log = np.log((1 + u) / 2)
    dilog = spence(1 - (1 - u) / 2)                  # Li2((1-u)/2)
    return 4 * (u - 1) - 4 * log + 2 * dilog - log**2


J_plus, J_minus = J_closed(1.0), J_closed(-1.0)
alpha = -(J_plus + J_minus)
assert abs(J_plus - J_quadrature(+1)) < 1e-8
assert abs(J_minus - J_quadrature(-1)) < 1e-8
assert abs(J_minus - (-4 + 4 * np.log(2) + np.pi**2 / 6
                      - 2 * np.log(2)**2)) < 1e-12
assert J_plus > 0 > J_minus and alpha > 0
coefficient, series = 1.0, 0.0
for m in range(8000):
    coefficient *= (0.5 - m) / (m + 1)               # binomial(1/2, m+1)
    if (m + 1) % 2 == 0:
        series -= coefficient / (2 * ((m + 1) / 2)**2)
assert abs(series - alpha) < 1e-8


# ---- energy and pressure laws against the zero-point definition ----
def energy_law(L):
    return -alpha * wp / (4 * np.sqrt(2) * np.pi * L**2)


def pressure_law(L):
    return -alpha * wp / (2 * np.sqrt(2) * np.pi * L**3)


def zero_point_energy(L):
    def f(k):
        high = ws * np.sqrt(1 + np.exp(-k * L))
        low = ws * np.sqrt(-np.expm1(-k * L))
        return k * (high + low - 2 * ws) / (4 * np.pi)
    return (quad(f, 0, 1 / L, epsabs=1e-14, epsrel=1e-11)[0]
            + quad(f, 1 / L, 40 / L, epsabs=1e-14, epsrel=1e-11)[0])


assert abs(zero_point_energy(gap) / energy_law(gap) - 1) < 1e-7
dL = 0.02
slope = (zero_point_energy(gap + dL) - zero_point_energy(gap - dL)) / (2 * dL)
assert abs(-slope / pressure_law(gap) - 1) < 1e-4    # difference error ~ dL^2


def mode_pressure(L, thermal=0.0, x_high=60.0):
    """Sum of -(1/2) coth(w/2kT) dw/dL over both modes, k from 0 to x_high/L."""
    def f(x):
        z = np.exp(-x)
        high, low = ws * np.sqrt(1 + z), ws * np.sqrt(-np.expm1(-x))
        c_high = 1 / np.tanh(high / (2 * thermal)) if thermal else 1.0
        c_low = 1 / np.tanh(low / (2 * thermal)) if thermal else 1.0
        return x**2 * z * (c_high / high - c_low / low) / 2
    split = min(1.0, x_high / 2)
    integral = quad(f, 0, split)[0] + quad(f, split, x_high)[0]
    return ws**2 * integral / (4 * np.pi * L**3)


assert abs(mode_pressure(gap) / pressure_law(gap) - 1) < 1e-6


# ---- Lifshitz pressure on the imaginary frequency axis ----
def lifshitz(L, reflections, hc=HBAR_C, thermal=0.0, nodes=120):
    t, wt = np.polynomial.legendre.leggauss(nodes)
    t, wt = (t + 1) / 2, wt / 2
    x, wx = 45 * t**2, 90 * t * wt
    if thermal:
        spacing = 2 * np.pi * thermal
        E = spacing * np.arange(int(1000 / spacing) + 1)
        wE = np.full(len(E), spacing)
        E[0], wE[0] = 1e-6, spacing / 2              # static term as a limit
    else:
        u = t / (1 - t)
        E, wE = 10 * u**2, 20 * u / (1 - t)**2 * wt
    E = E[:, None]
    kappa = E / hc + x[None, :] / (2 * L)
    total = 0.0
    for r in reflections(kappa, E):
        R = r**2 * np.exp(-2 * kappa * L)
        total += wE @ (kappa**2 * R / (1 - R)) @ wx
    return -total / (2 * L) / (2 * np.pi**2)


def local_metal(eps, hc=HBAR_C, thickness=None):
    def reflections(kappa, E):
        e = eps(E)
        inside = np.sqrt(kappa**2 + (e - 1) * (E / hc)**2)
        pair = [(e * kappa - inside) / (e * kappa + inside),
                (kappa - inside) / (kappa + inside)]
        if thickness is not None:
            q = np.exp(-2 * inside * thickness)
            pair = [r * (1 - q) / (1 - r**2 * q) for r in pair]
        return pair
    return reflections


def drude(E):
    return 1 + (wp / E)**2


def drude_damped(E):
    return 1 + wp**2 / (E * (E + damping))


def bound(E):
    return bound_chi * bound_energy**2 / (bound_energy**2 + E**2)


static_light = local_metal(drude, NO_RETARDATION)
P_nonretarded = lifshitz(gap, static_light, NO_RETARDATION)
assert abs(P_nonretarded / pressure_law(gap) - 1) < 1e-4
hot = 1.0                                            # eV, makes heat visible
P_hot = lifshitz(gap, static_light, NO_RETARDATION, thermal=hot)
assert abs(P_hot / mode_pressure(gap, hot) - 1) < 1e-4
assert abs(P_hot / pressure_law(gap) - 1) > 5e-3     # the test can fail
mirror = lifshitz(gap, local_metal(lambda E: 1 + (1e7 / E)**2))
assert abs(mirror / (-np.pi**2 * HBAR_C / (240 * gap**4)) - 1) < 1e-3

# ---- neglected effects, one at a time ----
P_ret = lifshitz(gap, local_metal(drude))
assert abs(lifshitz(gap, local_metal(drude), nodes=180) / P_ret - 1) < 1e-4
assert 0 < P_ret / pressure_law(gap) < 1
ratios = {L: lifshitz(L, local_metal(drude)) / pressure_law(L)
          for L in (2.0, 5.0, 10.0, 20.0)}
assert all(np.diff(list(ratios.values())) < 0)


def change(value, reference):
    return 100 * (value / reference - 1)


c_damp = change(lifshitz(gap, local_metal(drude_damped)), P_ret)
c_bound = change(lifshitz(gap, local_metal(lambda E: drude(E) + bound(E))), P_ret)
c_width = change(lifshitz(gap, local_metal(drude, thickness=width)), P_ret)
c_heat = change(lifshitz(gap, local_metal(drude), thermal=kT), P_ret)
P_all = lifshitz(gap, local_metal(lambda E: drude_damped(E) + bound(E),
                                  thickness=width), thermal=kT)

# hydrodynamic electron gas with the density that belongs to wp
density = sc.epsilon_0 * sc.m_e * (wp * sc.e / sc.hbar)**2 / sc.e**2
v_fermi = sc.hbar * (3 * np.pi**2 * density)**(1 / 3) / sc.m_e
beta = np.sqrt(3 / 5) * v_fermi * sc.hbar / sc.e * 1e9      # eV nm


def inverse_surface_eps(k, E):
    W2 = E**2 + wp**2
    return 1 - wp**2 / W2 * (1 - k / np.sqrt(k**2 + W2 / beta**2))


def hydrodynamic(k, E):
    s = inverse_surface_eps(k, E)
    return [(1 - s) / (1 + s)]


k_test, E_test = 3.0, 4.0


def surface_integrand(angle):                        # q_z = k tan(angle)
    q2 = (k_test / np.cos(angle))**2
    return 1 / (1 + wp**2 / (E_test**2 + beta**2 * q2)) / np.pi


direct = quad(surface_integrand, -np.pi / 2, np.pi / 2)[0]
assert abs(direct - inverse_surface_eps(k_test, E_test)) < 1e-8
c_nonlocal = change(lifshitz(gap, hydrodynamic, NO_RETARDATION), P_nonretarded)

long_share = 100 * mode_pressure(gap, x_high=np.pi * gap / height) \
    / mode_pressure(gap)

# ---- electrostatic pressure and bending of a line clamped at its foot ----
eps0 = sc.epsilon_0 / sc.e * 1e-9                    # e/(V nm)
P_volt = -eps0 * voltage**2 / (2 * gap**2)
charge = eps0 * voltage / gap                        # per area, held fixed


def field_energy(L):
    return charge**2 * L / (2 * eps0)


assert abs(-(field_energy(gap + 1) - field_energy(gap - 1)) / 2 / P_volt - 1) < 1e-9
equal_gap = alpha * wp / (np.sqrt(2) * np.pi * eps0 * voltage**2)
assert abs(pressure_law(equal_gap) * 2 * equal_gap**2
           / (eps0 * voltage**2) + 1) < 1e-9
load = abs(P_all + P_volt) * KPA * 1e3 / young       # pressure / Young modulus
deflection = 3 * load * height**4 / (2 * width**3)
bend = solve_ivp(lambda z, y: [y[1], 6 * (height - z)**2 / width**3],
                 (0, height), [0, 0], rtol=1e-9, atol=1e-9)
assert abs(load * bend.y[0, -1] / deflection - 1) < 1e-6

hamaker = 3 * alpha * wp / np.sqrt(2)
print(f"mode test kL=0.8, low w/wp: mesh {fem_low:.5f}, law {law_low:.5f}")
print(f"mode test kL=0.8, high w/wp: mesh {fem_high:.5f}, law {law_high:.5f}")
print(f"bulk modes on mesh at kL=0.8 and 1.5: {bulk_counts[0]}, {bulk_counts[1]}")
print(f"J_plus (high mode, repulsive) = {J_plus:.6f}")
print(f"J_minus (low mode, attractive) = {J_minus:.6f}")
print(f"alpha = {alpha:.6f}")
print(f"share of first series term 1/16 in alpha = {100 / 16 / alpha:.1f} %")
print(f"|P| L^3/(hbar wp) = {alpha / (2 * np.sqrt(2) * np.pi):.6f}")
print(f"Hamaker constant/(hbar wp) = {hamaker / wp:.5f}")
print(f"input plasma energy = {wp:.1f} eV, gap = {gap:.1f} nm")
print(f"input line width = {width:.0f} nm, height = {height:.0f} nm")
print(f"input voltage = {voltage:.1f} V, temperature = {temperature:.0f} K")
print(f"input damping = {damping:.2f} eV, Young modulus = {young / 1e9:.0f} GPa")
print(f"input bound electrons: chi = {bound_chi:.1f}, energy = {bound_energy:.1f} eV")
print(f"surface plasmon energy = {ws:.3f} eV")
print(f"Hamaker constant = {hamaker:.3f} eV = {hamaker * sc.e * 1e21:.0f} zJ")
print(f"energy per area = {energy_law(gap):.3e} eV/nm^2"
      f" = {energy_law(gap) * sc.e * 1e21:.4f} mJ/m^2")
print(f"pressure, nonretarded law = {pressure_law(gap):.3e} eV/nm^3"
      f" = {pressure_law(gap) * KPA:.2f} kPa")
print(f"pressure, high mode alone = {J_plus / alpha * -pressure_law(gap) * KPA:.1f} kPa")
print(f"pressure, low mode alone = {J_minus / alpha * -pressure_law(gap) * KPA:.1f} kPa")
print(f"pressure, nonretarded Lifshitz = {P_nonretarded * KPA:.2f} kPa")
print(f"heat test at kT = {hot:.1f} eV: Lifshitz {P_hot * KPA:.3f} kPa,"
      f" modes {mode_pressure(gap, hot) * KPA:.3f} kPa")
print(f"retardation length c/wp = {HBAR_C / wp:.1f} nm")
for L, ratio in ratios.items():
    print(f"retarded/nonretarded pressure at {L:.0f} nm = {ratio:.3f}")
print(f"pressure with retardation = {P_ret * KPA:.2f} kPa")
print(f"change of retarded |P| by damping = {c_damp:+.2f} %")
print(f"change of retarded |P| by bound electrons = {c_bound:+.1f} %")
print(f"change of retarded |P| by finite line width = {c_width:+.2f} %")
print(f"change of retarded |P| by temperature = {c_heat:+.2f} %")
print(f"hydrodynamic length beta/wp = {beta / wp:.3f} nm")
print(f"change of nonretarded |P| by nonlocality = {c_nonlocal:+.1f} %")
print(f"share of nonretarded |P| from k < pi/height = {long_share:.1f} %")
print(f"pressure, combined Lifshitz estimate = {P_all * KPA:.2f} kPa")
print(f"electrostatic pressure = {P_volt * KPA:.2f} kPa")
print(f"field in gap = {voltage / gap * 10:.2f} MV/cm")
print(f"gap where nonretarded law equals electrostatic = {equal_gap:.2f} nm")
print(f"deflection of line top under both loads = {deflection:.2e} nm")
print("all tests passed")
```

Printed output:

```
mode test kL=0.8, low w/wp: mesh 0.52473, law 0.52472
mode test kL=0.8, high w/wp: mesh 0.85127, law 0.85127
bulk modes on mesh at kL=0.8 and 1.5: 798, 798
J_plus (high mode, repulsive) = 0.473982
J_minus (low mode, attractive) = -0.543383
alpha = 0.069402
share of first series term 1/16 in alpha = 90.1 %
|P| L^3/(hbar wp) = 0.007810
Hamaker constant/(hbar wp) = 0.14722
input plasma energy = 9.0 eV, gap = 10.0 nm
input line width = 20 nm, height = 40 nm
input voltage = 0.7 V, temperature = 380 K
input damping = 0.10 eV, Young modulus = 120 GPa
input bound electrons: chi = 5.0, energy = 5.0 eV
surface plasmon energy = 6.364 eV
Hamaker constant = 1.325 eV = 212 zJ
energy per area = -3.515e-04 eV/nm^2 = -0.0563 mJ/m^2
pressure, nonretarded law = -7.029e-05 eV/nm^3 = -11.26 kPa
pressure, high mode alone = 76.9 kPa
pressure, low mode alone = -88.2 kPa
pressure, nonretarded Lifshitz = -11.26 kPa
heat test at kT = 1.0 eV: Lifshitz -11.805 kPa, modes -11.805 kPa
retardation length c/wp = 21.9 nm
retarded/nonretarded pressure at 2 nm = 0.991
retarded/nonretarded pressure at 5 nm = 0.965
retarded/nonretarded pressure at 10 nm = 0.914
retarded/nonretarded pressure at 20 nm = 0.825
pressure with retardation = -10.29 kPa
change of retarded |P| by damping = -1.11 %
change of retarded |P| by bound electrons = +32.8 %
change of retarded |P| by finite line width = -1.42 %
change of retarded |P| by temperature = +0.00 %
hydrodynamic length beta/wp = 0.079 nm
change of nonretarded |P| by nonlocality = -3.8 %
share of nonretarded |P| from k < pi/height = 25.7 %
pressure, combined Lifshitz estimate = -13.44 kPa
electrostatic pressure = -21.69 kPa
field in gap = 0.70 MV/cm
gap where nonretarded law equals electrostatic = 5.19 nm
deflection of line top under both loads = 1.41e-04 nm
all tests passed
```
